\section*{Screening transformation between LMTO representations}

\textbf{Student.} The screening transformation of the linear muffin-tin orbital (LMTO) method changes the potential functions, the structure constants and the band parameters, yet it is supposed to leave the energies where they were. From what premises does that follow?

\textbf{Lecturer.} From four. First, there is a finite set of sites $\mathbf R$, each the centre of a sphere with a spherical potential and a radius $s$ smaller than the distance to the nearest other site. The electron obeys the nonrelativistic Schr\"odinger equation for one spin direction, in units with $\hbar^2/2m=1$. Second, we adopt the atomic-sphere approximation: the solution in each sphere is joined in value and slope to an envelope that solves Laplace's equation, and the overlap of the spheres is disregarded. Third, the joining is imposed for $l\le l_{\max}$, so all matrices are finite. Their index is the channel $\mathbf RL$, with $L=(l,m)$. Fourth, the radial solutions are taken to be linear in the energy. I shall say when this last premise enters.

\subsection*{The bare secular equation}

\textbf{Lecturer.} With real spherical harmonics $Y_L$ and a length $w$ common to all sites, the irregular and regular solutions of Laplace's equation are $K_lY_L$ and $J_lY_L$, normalised as
\begin{equation}
K_l(r)=\left(\frac{w}{r}\right)^{l+1},\qquad
J_l(r)=\frac{1}{2(2l+1)}\left(\frac{r}{w}\right)^{l}.
\end{equation}
An irregular solution centred on one site is regular in every other sphere, so there it can be expanded in the regular solutions. Collect the envelopes, extended over all space, in a row vector $K^\infty$, and the functions confined to their own spheres in row vectors $K$ and $J$. Inside the spheres, in the retained channels,
\begin{equation}\label{eq:expand}
K^\infty=K-JS .
\end{equation}
This defines the bare structure matrix $S$, including its sign. It is independent of the energy, and its on-site blocks vanish.

\textbf{Student.} There is no potential in that. Where does it come in?

\textbf{Lecturer.} Through the joining. For two radial functions define the Wronskian at the sphere radius,
\begin{equation}
W\{f,g\}=s^2\,(fg'-f'g)\big|_{r=s}.
\end{equation}
The functions can be scaled to join in value and slope when it vanishes. Since $K_l'=-(l+1)K_l/r$ and $J_l'=lJ_l/r$, we have $W\{K,J\}=s(2l+1)K_lJ_l=w/2$. Let $\varphi(E,r)$ be the regular radial solution in the sphere at energy $E$. It joins $K-PJ$ if $W\{K-PJ,\varphi(E)\}=0$, which defines the potential function of the channel,
\begin{equation}\label{eq:P}
P(E)=\frac{W\{K,\varphi(E)\}}{W\{J,\varphi(E)\}} .
\end{equation}
By \eqref{eq:expand}, a superposition $K^\infty b$ with a column of amplitudes $b$ equals $Kb-JSb$ in the spheres. It joins a solution in every channel if it equals $(K-PJ)b$, with $P$ read as a diagonal matrix. Hence, at energies where $P$ is finite,
\begin{equation}\label{eq:secular}
[P(E)-S]\,b=0,\qquad \det[P(E)-S]=0 .
\end{equation}

\subsection*{Screening}

\textbf{Student.} That already fixes the energies. What freedom is left?

\textbf{Lecturer.} The choice of the second radial function. Take a real, energy-independent diagonal matrix $\alpha$ with $\det(1-\alpha S)\neq0$, and put $J^\alpha=J-K\alpha$. Substituting $J=J^\alpha+K\alpha$ in \eqref{eq:expand} gives $K^\infty=K(1-\alpha S)-J^\alpha S$. Multiplying from the right by the inverse of $1-\alpha S$ defines the screened envelopes and the screened structure matrix:
\begin{equation}\label{eq:Salpha}
K^\alpha\equiv K^\infty(1-\alpha S)^{-1}=K-J^\alpha S^\alpha,\qquad
S^\alpha=S(1-\alpha S)^{-1}.
\end{equation}
The same substitution in a single channel gives $K-PJ=(1-\alpha P)(K-P^\alpha J^\alpha)$, with
\begin{equation}\label{eq:Palpha}
P^\alpha=\frac{P}{1-\alpha P},\qquad\text{or, for }P\neq0,\qquad
\frac{1}{P^\alpha}=\frac1P-\alpha .
\end{equation}

\textbf{Student.} But $\alpha$ may differ from channel to channel, so it need not commute with $S$. Why should $P^\alpha-S^\alpha$ be singular at the same energies as $P-S$?

\textbf{Lecturer.} Multiply it by $1-\alpha P$ on the left and by $1-\alpha S$ on the right. Each factor cancels the inverse that stands next to it:
\begin{equation}
(1-\alpha P)(P^\alpha-S^\alpha)(1-\alpha S)
=P(1-\alpha S)-(1-\alpha P)S=P-S .
\end{equation}
The last step uses $P\alpha=\alpha P$, which holds because both are diagonal. Nothing was moved past $S$. Taking determinants,
\begin{equation}\label{eq:det}
\det(P^\alpha-S^\alpha)=\frac{\det(P-S)}{\det(1-\alpha P)\,\det(1-\alpha S)} .
\end{equation}

\textbf{Student.} You have divided by something that depends on the energy, and it can vanish.

\textbf{Lecturer.} That sets the range of the statement. The factor $\det(1-\alpha S)$ is a nonzero constant by assumption. If the factor $\det(1-\alpha P)$ vanishes, then $\alpha P=1$ in some channel, and by \eqref{eq:Palpha} $P^\alpha$ has a pole there. At every energy where $P$ and $P^\alpha$ are both finite, the denominator is finite and nonzero, so the two determinants have the same roots there. If $b$ solves \eqref{eq:secular}, then $(1-\alpha S)b$ is a null vector of $P^\alpha-S^\alpha$. By \eqref{eq:Salpha}, $K^\alpha(1-\alpha S)b=K^\infty b$, so the wave function is unchanged as well. The fourth premise has not been used so far.

\subsection*{Potential parameters}

\textbf{Student.} Then use it. I want to see the band parameters come out of the radial functions.

\textbf{Lecturer.} Choose one reference energy $E_\nu$ for all channels and write $\varepsilon=E-E_\nu$. Take $\varphi(E,r)$ real and normalised in its sphere at every energy. From now on $\varphi$ and $\dot\varphi$ denote this function and its energy derivative at $E_\nu$. Differentiating the normalisation gives $\langle\varphi|\dot\varphi\rangle=0$. Differentiating the radial equation, with radial Hamiltonian $H$, gives $(H-E_\nu)\dot\varphi=\varphi$. Green's second identity then yields
\begin{equation}
1=\langle\varphi|(H-E_\nu)\dot\varphi\rangle-\langle\dot\varphi|(H-E_\nu)\varphi\rangle
=-W\{\varphi,\dot\varphi\}.
\end{equation}
The fourth premise replaces $\varphi(E)$ by $\varphi+\varepsilon\dot\varphi$. Abbreviate
\begin{equation}
k_0=W\{K,\varphi\},\quad k_1=W\{K,\dot\varphi\},\quad
j_0=W\{J,\varphi\},\quad j_1=W\{J,\dot\varphi\}.
\end{equation}
We assume $k_1\neq0$ and choose the sign of $\varphi$ so that $k_1>0$. Polynomial division turns \eqref{eq:P} into
\begin{equation}\label{eq:param}
\frac{1}{P(E)}=\frac{j_0+\varepsilon j_1}{k_0+\varepsilon k_1}=\gamma+\frac{\Delta}{E-C},
\end{equation}
where
\begin{equation}\label{eq:CDg}
C=E_\nu-\frac{k_0}{k_1},\qquad \gamma=\frac{j_1}{k_1},\qquad
\Delta=\frac{j_0k_1-j_1k_0}{k_1^2}.
\end{equation}
Multiplying out the Wronskians shows that $j_0k_1-j_1k_0=-W\{K,J\}\,W\{\varphi,\dot\varphi\}=w/2$. Thus $\Delta=w/(2k_1^2)$ is positive. With the abbreviation $c=C-E_\nu$, the definitions \eqref{eq:CDg} invert to
\begin{equation}\label{eq:kj}
k_0=-k_1c,\qquad j_1=k_1\gamma,\qquad j_0=k_1(\Delta-\gamma c).
\end{equation}

\textbf{Student.} Equations \eqref{eq:Palpha} and \eqref{eq:param} say that screening replaces $\gamma$ by $\gamma-\alpha$ and leaves $C$ and $\Delta$ alone. So what are $C^\alpha$ and $\Delta^\alpha$?

\textbf{Lecturer.} They are coefficients of the orbitals built on the screened envelopes. To build those orbitals, replace $K$ and $J^\alpha$ in each sphere by the combinations of $\varphi$ and $\dot\varphi$ that have the same value and slope. From \eqref{eq:kj},
\begin{equation}\label{eq:x}
\begin{gathered}
W\{J^\alpha,\varphi\}=j_0-\alpha k_0=k_1\Delta\,x,\qquad
W\{J^\alpha,\dot\varphi\}=k_1(\gamma-\alpha),\\
x\equiv1+\frac{(\alpha-\gamma)\,c}{\Delta}.
\end{gathered}
\end{equation}
Assume $x\neq0$ in every channel. Define $\dot\varphi^\alpha=\dot\varphi+o^\alpha\varphi$ as the combination that joins $J^\alpha$. Its coefficient is the overlap $o^\alpha=\langle\varphi|\dot\varphi^\alpha\rangle$, because $\varphi$ is normalised and orthogonal to $\dot\varphi$. The condition $W\{J^\alpha,\dot\varphi^\alpha\}=0$ reads $k_1(\gamma-\alpha)+o^\alpha k_1\Delta x=0$, so
\begin{equation}\label{eq:o}
o^\alpha=\frac{\alpha-\gamma}{\Delta\,x},\qquad
o^\alpha c=\frac{x-1}{x},\qquad 1-o^\alpha c=\frac1x .
\end{equation}

Adding a multiple of $\varphi$ does not change the Wronskian with $\varphi$, so $W\{\varphi,\dot\varphi^\alpha\}=-1$. The replacement for a radial function $f$ is therefore
\begin{equation}
f\to-W\{f,\dot\varphi^\alpha\}\,\varphi+W\{f,\varphi\}\,\dot\varphi^\alpha ,
\end{equation}
as you can check by taking the Wronskian of each side with $\varphi$ and with $\dot\varphi^\alpha$. For $f=K$ we need $W\{K,\dot\varphi^\alpha\}=k_1+o^\alpha k_0=k_1(1-o^\alpha c)=k_1/x$. Hence
\begin{equation}
K\to-\frac{k_1}{x}\,\varphi-k_1c\,\dot\varphi^\alpha,\qquad
J^\alpha\to k_1\Delta\,x\,\dot\varphi^\alpha .
\end{equation}
Insert these in \eqref{eq:Salpha}, reading the functions as row vectors and the channel parameters as diagonal matrices:
\begin{equation}
K^\alpha\to-\varphi\,\frac{k_1}{x}-\dot\varphi^\alpha\,(k_1c+k_1\Delta\,x\,S^\alpha).
\end{equation}
Multiplication from the right by $-x/k_1$ rescales each orbital so that $\varphi$ has unit coefficient. To the left of $S^\alpha$ stands $k_1\Delta=(w\Delta/2)^{1/2}$, and to its right stands $1/k_1=(2\Delta/w)^{1/2}$, so the common length $w$ cancels. The orbitals inside the spheres are
\begin{equation}\label{eq:h}
\chi^\alpha=\varphi+\dot\varphi^\alpha h^\alpha,\qquad
h^\alpha=xc+x\Delta^{1/2}S^\alpha\Delta^{1/2}x .
\end{equation}
The screened parameters are defined by writing this matrix as
\begin{equation}
h^\alpha=C^\alpha-E_\nu+\sqrt{\Delta^\alpha}\;S^\alpha\sqrt{\Delta^\alpha}.
\end{equation}
Comparison gives $C^\alpha-E_\nu=xc$ and $\sqrt{\Delta^\alpha}=x\Delta^{1/2}$, that is,
\begin{equation}\label{eq:result1}
\frac{C^\alpha-E_\nu}{C-E_\nu}=\sqrt{\frac{\Delta^\alpha}{\Delta}}
=1+\frac{(\alpha-\gamma)(C-E_\nu)}{\Delta}.
\end{equation}
Inverting the first of \eqref{eq:o} and inserting $x$ gives
\begin{equation}\label{eq:result2}
\frac{1}{o^\alpha}=C-E_\nu-\frac{\Delta}{\gamma-\alpha}.
\end{equation}

\textbf{Student.} The right side of \eqref{eq:result1} can be negative, and you have set it equal to a square root. And \eqref{eq:result2} diverges at $\alpha=\gamma$.

\textbf{Lecturer.} By convention $\sqrt{\Delta^\alpha}$ carries the sign of $x$, while $\Delta^\alpha=x^2\Delta$ is positive. The first ratio in \eqref{eq:result1} needs $C\neq E_\nu$; otherwise use $C^\alpha-E_\nu=xc$. At $\alpha=\gamma$, equations \eqref{eq:x} and \eqref{eq:o} give $x=1$ and $o^\gamma=0$. Thus $C$ and $\Delta$ are the parameters of the representation $\alpha=\gamma$, in which $\dot\varphi^\alpha$ is orthogonal to $\varphi$.

\subsection*{Why the energies stay fixed}

\textbf{Student.} Now $C^\alpha$ and $\Delta^\alpha$ move with an arbitrary $\alpha$, and nothing forces the eigenvalues of $h^\alpha$ to stay put. Does that not contradict \eqref{eq:det}?

\textbf{Lecturer.} The energies follow from $h^\alpha$ together with $o^\alpha$. Rewrite \eqref{eq:h} as $\chi^\alpha=\varphi(1+o^\alpha h^\alpha)+\dot\varphi h^\alpha$. A combination $\chi^\alpha u$ is proportional to $\varphi+\varepsilon\dot\varphi$ in every channel when
\begin{equation}\label{eq:eig}
h^\alpha u=\varepsilon\,(1+o^\alpha h^\alpha)\,u .
\end{equation}
To connect this with the determinant, combine \eqref{eq:Palpha}, \eqref{eq:param} and \eqref{eq:o}:
\begin{equation}
P^\alpha=\frac{\varepsilon-c}{\Delta+(\gamma-\alpha)(\varepsilon-c)}
=\frac{\varepsilon-c}{\Delta\,x\,(1-o^\alpha\varepsilon)} .
\end{equation}
Since $1+o^\alpha xc=x$, we have $x(\varepsilon-c)=\varepsilon-xc\,(1-o^\alpha\varepsilon)$, and so $\Delta^\alpha P^\alpha=\varepsilon/(1-o^\alpha\varepsilon)-xc$. It follows that
\begin{equation}
\sqrt{\Delta^\alpha}\,(P^\alpha-S^\alpha)\sqrt{\Delta^\alpha}
=(1-o^\alpha\varepsilon)^{-1}\left[\varepsilon(1+o^\alpha h^\alpha)-h^\alpha\right].
\end{equation}
Away from the poles of $P^\alpha$, the roots of $\det(P^\alpha-S^\alpha)$ are therefore the eigenvalues of \eqref{eq:eig}.

\textbf{Student.} I would still like to see $\alpha$ drop out of the matrices themselves.

\textbf{Lecturer.} Assume also $\det(1-\gamma S)\neq0$. From \eqref{eq:o} and \eqref{eq:h},
\begin{equation}\label{eq:oh}
1+o^\alpha h^\alpha=\Delta^{-1/2}\left[1+(\alpha-\gamma)S^\alpha\right]\Delta^{1/2}x .
\end{equation}
The bracket equals $(1-\gamma S)(1-\alpha S)^{-1}$, so it is invertible. Multiply \eqref{eq:oh} from the left by $c$, use $(\alpha-\gamma)c=(x-1)\Delta$, and subtract the result from $h^\alpha$:
\begin{equation}
h^\alpha-c\,(1+o^\alpha h^\alpha)=\Delta^{1/2}S^\alpha\Delta^{1/2}x .
\end{equation}
Now multiply from the right by the inverse of \eqref{eq:oh}. Because $S^\alpha(1-\alpha S)(1-\gamma S)^{-1}=S^\gamma$,
\begin{equation}
h^\alpha(1+o^\alpha h^\alpha)^{-1}=c+\Delta^{1/2}S^\gamma\Delta^{1/2}=h^\gamma ,
\end{equation}
and the right side does not contain $\alpha$.

If all channels have the same parameters, each eigenvalue $\sigma$ of $S$ gives a level through $P(E)=\sigma$, and each eigenvalue $\eta$ of $h^\alpha$ gives one through \eqref{eq:eig}. The two routes read
\begin{equation}\label{eq:routes}
\varepsilon=c+\frac{\Delta\,\sigma}{1-\gamma\sigma},\qquad
\varepsilon=\frac{\eta}{1+o^\alpha\eta}.
\end{equation}
Taking $\eta$ itself for the level would be wrong by $\eta-\varepsilon=o^\alpha\eta^2/(1+o^\alpha\eta)$.

\subsection*{A two-shell bcc cluster}

\textbf{Student.} Show me with numbers that something is screened and that the levels survive.

\textbf{Lecturer.} Take the body-centred cubic lattice, the structure listed for iron in the compiled data of Sha (2006), with cube edge $a$. Our model system consists of a central site, its 8 neighbours at $\sqrt3\,a/2$ and its 6 neighbours at $a$, with $l_{\max}=0$. Set $s=w$ and $4\pi w^3/3=a^3/2$, so that $w/a=0.4924$. On all 15 sites we assume the round parameters $C-E_\nu=-3$~eV, $\Delta=2$~eV and $\gamma=0.4$, and we choose $\alpha=0.25$. The levels that follow belong to this model and are not those of iron.

At a site a distance $d$ away, an $l=0$ envelope has the value $(w/d)Y_{00}$. There $J_0=1/2$ and the regular functions with $l>0$ vanish, so \eqref{eq:expand} gives $S_{\mathbf R'\mathbf R}=-2w/d$. The largest eigenvalue of this $15\times15$ matrix is 1.74. It lies below both $1/\alpha$ and $1/\gamma$, so both required inverses exist.

The matrix $S$ commutes with the site permutations of the cubic group. The central column of $(1-\alpha S)^{-1}$ therefore lies in the space spanned by three symmetric vectors: the central site and the normalised sums over each shell. A first-shell site has, in its own shell, three sites at $a$, three at $\sqrt2\,a$ and one at $\sqrt3\,a$. In the second shell it has three at $\sqrt3\,a/2$ and three at $\sqrt{11}\,a/2$. A second-shell site has, in its own shell, four sites at $\sqrt2\,a$ and one at $2a$. The element between shells of $n$ and $n'$ sites is $\sqrt{n/n'}$ times the sum of $-2w/d$ from one site of the former over all sites of the latter. The symmetric block is thus
\begin{equation}
S_{\mathrm{sym}}=-\frac{2w}{a}
\begin{pmatrix}
0 & 8/\sqrt6 & \sqrt6\\
8/\sqrt6 & 3+3/\sqrt2+1/\sqrt3 & 4+12/\sqrt{33}\\
\sqrt6 & 4+12/\sqrt{33} & 1/2+2\sqrt2
\end{pmatrix}.
\end{equation}
Form $S_{\mathrm{sym}}(1-\alpha S_{\mathrm{sym}})^{-1}$ and divide the entries of its first column by $1$, $\sqrt8$ and $\sqrt6$. This gives the elements between the centre and a single site:
\begin{center}
\begin{tabular}{lrr}
site & $S$ & $S^\alpha$\\ \hline
centre & 0 & 1.561\\
first shell & -1.137 & -0.517\\
second shell & -0.985 & -0.260
\end{tabular}
\end{center}
The ratio of the second-shell to the first-shell element falls from 0.866 to 0.504. Far from the cluster, the central screened envelope tends to $Q\,(w/r)Y_{00}$, where by \eqref{eq:Salpha} $Q$ is the sum of the central column of $(1-\alpha S)^{-1}$ over the 15 sites. The bare envelope has $Q=1$. The screened one has $Q=-0.0348$, less than a twentieth of that in magnitude.

\textbf{Student.} And the levels?

\textbf{Lecturer.} Equations \eqref{eq:result1} and \eqref{eq:result2} give $x=1.225$, $C^\alpha-E_\nu=-3.675$~eV, $\Delta^\alpha=3.001$~eV and $1/o^\alpha=-16.33$~eV. Diagonalising the symmetric blocks of $S$ and of $h^\alpha$ separately, and applying \eqref{eq:routes}, we obtain the three fully symmetric levels, with energies in eV measured from $E_\nu$:
\begin{center}
\begin{tabular}{rrrr}
$\sigma$ & $c+\Delta\sigma/(1-\gamma\sigma)$ & $\eta$ & $\eta/(1+o^\alpha\eta)$\\ \hline
-11.908 & -7.132 & -12.661 & -7.132\\
1.276 & 2.213 & 1.949 & 2.213\\
1.742 & 8.501 & 5.591 & 8.501
\end{tabular}
\end{center}
The eigenvalues $\eta$ in the third column lie below the levels, as the negative $o^\alpha$ and the positive $1+o^\alpha\eta$ require. With the overlap included, the screened representation in the fourth column reproduces the bare levels in the second.